# Negative capacitance on the antipolar branch of a Landau antiferroelectric: test program

```python
"""Negative differential capacitance of a Landau antiferroelectric.

Energy density f = a P^2/2 + b P^4/4 + alpha A^2/2 + beta A^4/4 + g P^2 A^2/2
P: total uniform polarization, A: staggered polarization, alpha < 0.
Result under test: with a + g|alpha|/beta > 0, the branch with A relaxed and
nonzero has dE/dP < 0 at some P if and only if
    a + 3 b |alpha|/g < 2 g |alpha|/beta.
The capacitance is then negative if also dE/dP > -1/eps0.
Units: field MV/cm, polarization uC/cm2, length nm, hence permittivity in
uC/(MV cm) = 1e-10 F/m and energy density in 1e6 J/m3 = 1e-21 J/nm3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, fsolve

# Round model parameters, roughly in the regime of a ZrO2 film
a, b, alpha, beta, g = 0.03, 4.0e-4, -0.2, 9.0e-4, 1.4e-3
COEF = (a, b, alpha, beta, g)
eps0 = const.epsilon_0 * 1e10
t_film, t_diel, epsr_diel = 10.0, 11.0, 25.0
eps_diel = epsr_diel * eps0
temperature = 300.0


def energy(P, A, c=COEF):
    ca, cb, cal, cbe, cg = c
    return (ca*P**2/2 + cb*P**4/4 + cal*A**2/2 + cbe*A**4/4
            + cg*P**2*A**2/2)


def relaxed_A(P, c=COEF):
    """Newton solution of df/dA = 0, started above the largest root."""
    _, _, cal, cbe, cg = c
    P = np.asarray(P, dtype=float)
    A = 1.1*np.sqrt(-cal/cbe)*np.ones_like(P)
    for _ in range(90):
        linear = cal + cg*P**2
        A = A - (linear*A + cbe*A**3)/(linear + 3*cbe*A**2)
    return A


def relaxed_energy(P, c=COEF):
    return energy(P, relaxed_A(P, c), c)


def hessian(fun, x, h=0.01):
    x = np.array(x, dtype=float)
    step = h*np.eye(len(x))
    H = np.zeros((len(x), len(x)))
    for i, u in enumerate(step):
        for j, v in enumerate(step):
            H[i, j] = (fun(x+u+v) - fun(x+u-v) - fun(x-u+v)
                       + fun(x-u-v))/(4*h*h)
    return H


# Derived formulas
a_red = a + g*abs(alpha)/beta
b_red = b - g**2/beta
P_c = np.sqrt(abs(alpha)/g)
P_s = np.sqrt(a_red/(-3*b_red))


def field(P):
    return a_red*P + b_red*P**3 if P < P_c else a*P + b*P**3


def slope(P):
    return a_red + 3*b_red*P**2 if P < P_c else a + 3*b*P**2


def branch_A(P):
    return np.sqrt((abs(alpha) - g*P**2)/beta)


# Reduced field and slope against differences of numerically relaxed energy
h = 0.01
law_error = 0.0
for P in (3.0, 6.0, 8.0, 10.0, 11.5, 13.0, 16.0):
    low, mid, high = relaxed_energy(np.array([P-h, P, P+h]))
    law_error = max(law_error, abs((high-low)/(2*h) - field(P)),
                    abs((high-2*mid+low)/h**2 - slope(P)))
assert law_error < 1e-5


def numerical_slope(P):
    low, mid, high = relaxed_energy(np.array([P-h, P, P+h]))
    return (high - 2*mid + low)/h**2


slope_below = a + 3*b*abs(alpha)/g - 2*g*abs(alpha)/beta
slope_above = a + 3*b*abs(alpha)/g
slope_jump = 2*g*abs(alpha)/beta
# The points lie 0.02 from the kink, where the slope differs by a few 1e-3
assert abs(numerical_slope(P_c+0.02) - numerical_slope(P_c-0.02)
           - slope_jump) < 0.01

# Random models: existence of the window, and the zero-field ground state
rng = np.random.default_rng(7)
n_yes = n_no = n_yes_stable_polar = n_ground = n_not_ground = 0
for _ in range(800):
    ra, rb, rg = rng.uniform(-2, 3), rng.uniform(0.05, 3), rng.uniform(0.3, 3)
    c = (ra, rb, -1.0, 1.0, rg)
    if ra + rg < 0.05:
        continue
    edge = 1/np.sqrt(rg)
    margin = ra + 3*rb/rg - 2*rg
    # Skip near ties, which a finite set of P values cannot resolve
    if abs(margin) > 0.1*(rg + rb/rg):
        P = np.linspace(0.02, 0.995, 80)*edge
        d = 1e-3*edge
        curv = (relaxed_energy(P+d, c) - 2*relaxed_energy(P, c)
                + relaxed_energy(P-d, c))/d**2
        found = bool(np.any(curv < 0))
        assert found == (margin < 0)
        n_yes += found
        n_no += not found
        n_yes_stable_polar += found and ra > 0
    if ra >= 0 or abs(ra**2 - rb) > 0.02*rb:
        P = np.linspace(0, 1.5*max(edge, np.sqrt(abs(ra)/rb)), 1001)
        values = relaxed_energy(P, c)
        lowest = bool(values.min() > values[0] - 1e-9)
        assert lowest == (ra >= 0 or ra**2 < rb)
        n_ground += lowest
        n_not_ground += not lowest
assert min(n_yes, n_no, n_yes_stable_polar, n_ground, n_not_ground) > 20

# Example state inside the window: cause of the negative slope
P_ex = 10.0
A_ex, E_ex, s_ex = branch_A(P_ex), field(P_ex), slope(P_ex)
H = hessian(lambda x: energy(x[0], x[1]), [P_ex, A_ex])
frozen_slope = a + 3*b*P_ex**2 + g*A_ex**2
assert abs(H[0, 0] - frozen_slope) < 1e-5 and frozen_slope > 0
assert abs(np.linalg.det(H)/H[1, 1] - s_ex) < 1e-5
assert H[1, 1] > 0 and np.linalg.eigvalsh(H)[0] < 0
relaxation_part = H[0, 1]**2/H[1, 1]

# Fixed-charge stability changes where slope = -1/permittivity of vacuum term
for factor, stable in ((0.95, True), (1.05, False)):
    trial_eps = factor/abs(s_ex)
    K = hessian(lambda x: energy(x[0], x[1])
                + (P_ex - x[0])**2/(2*trial_eps), [P_ex, A_ex])
    assert (np.linalg.eigvalsh(K)[0] > 0) == stable
assert slope_below > -1/eps0
epsr_zero = 1 + 1/(eps0*a_red)
epsr_ex = 1 + 1/(eps0*s_ex)

# Switching fields from gradient flow under a slow field sweep
E_F = 2*a_red*P_s/3
E_B = a*P_c + b*P_c**3


def sweep(fields, P, A, jumped):
    for E in fields:
        A = max(A, 1e-3)
        for _ in range(3000):
            dP = E - (a + b*P*P + g*A*A)*P
            dA = -(alpha + beta*A*A + g*P*P)*A
            P += dP
            A += dA
        if jumped(P):
            return E
    raise AssertionError("no switching found")


E_up = sweep(np.arange(1.6, 2.1, 0.005), 5.0, 14.0, lambda P: P > P_c)
E_down = sweep(np.arange(1.2, 0.8, -0.005), 15.0, 1e-3, lambda P: P < P_s)
# Field step and slow escape near the instability limit the agreement
assert abs(E_up - E_F) < 0.03 and abs(E_down - E_B) < 0.03


# Series dielectric, laterally uniform
def critical_thickness(s):
    return eps_diel*t_film*(-s)/(1 + eps0*s)


def stack_energy(x, td):
    P, A, D = x
    return (t_film*(energy(P, A) + (D-P)**2/(2*eps0))
            + td*D**2/(2*eps_diel))


D_ex = P_ex + eps0*E_ex
td_ex, td_all = critical_thickness(s_ex), critical_thickness(slope_below)
for factor, stable in ((0.98, False), (1.02, True)):
    K = hessian(lambda x: stack_energy(x, factor*td_ex), [P_ex, A_ex, D_ex])
    assert (np.linalg.eigvalsh(K)[0] > 0) == stable
assert t_diel > td_all
E_diel = D_ex/eps_diel
V_ex = t_film*E_ex + t_diel*E_diel          # in MV/cm nm = 0.1 V


def stack_charge(V):
    def equations(x):
        P, A, D = x
        return [a*P + b*P**3 + g*P*A**2 - (D-P)/eps0,
                alpha*A + beta*A**3 + g*P**2*A,
                t_film*(D-P)/eps0 + t_diel*D/eps_diel - V]
    x, _, ok, _ = fsolve(equations, [P_ex, A_ex, D_ex], xtol=1e-12,
                         full_output=True)
    assert np.max(np.abs(equations(x))) < 1e-7
    return x[2]


inverse_C = t_film*s_ex/(1 + eps0*s_ex) + t_diel/eps_diel
C_numeric = (stack_charge(V_ex+0.05) - stack_charge(V_ex-0.05))/0.1
assert abs(C_numeric*inverse_C - 1) < 1e-3
gain = (t_diel/eps_diel)/inverse_C
# 1 uC/cm2 per 0.1 V equals 10 uF/cm2
C_stack, C_diel = 10/inverse_C, 10*eps_diel/t_diel

# Lateral modulation cos(q x), uniform through the film, at the example P.
# Modulations that also vary through the thickness are not covered; they can
# lower the energy further, and in thinner films too.
kappa = 0.05                 # rough gradient coefficient, MV cm nm2/uC
eps_inplane = epsr_zero*eps0  # rough in-plane permittivity of the film


def charge_stiffness(q, t, td):
    film = (np.sqrt(eps_inplane*eps0)
            / np.tanh(q*t*np.sqrt(eps_inplane/eps0)))
    return 1/(t*q*(film + eps_diel/np.tanh(q*td)))


def poisson_stiffness(q, t, td, dz=0.01):
    n, k = int(round((t+td)/dz)), int(round(t/dz))
    ez = np.where(np.arange(n) < k, eps0, eps_diel)       # cell values
    ex = np.where(np.arange(n) < k, eps_inplane, eps_diel)
    bands = np.zeros((3, n-1))
    bands[0, 1:] = -ez[1:-1]/dz
    bands[2, :-1] = -ez[1:-1]/dz
    bands[1] = (ez[:-1] + ez[1:])/dz + q*q*dz*(ex[:-1] + ex[1:])/2
    source = np.zeros(n-1)
    source[k-1] = 1.0
    return solve_banded((1, 1), bands, source)[k-1]/t


for q in (0.1, 0.4):
    ratio = poisson_stiffness(q, t_film, t_diel)/charge_stiffness(
        q, t_film, t_diel)
    assert abs(ratio - 1) < 2e-3

q_grid = np.linspace(0.01, 3, 3000)


def lateral_curvature(t):
    grad = kappa*q_grid**2
    return (H[0, 0] + grad - H[0, 1]**2/(H[1, 1] + grad)
            + charge_stiffness(q_grid, t, t*t_diel/t_film))


lateral = lateral_curvature(t_film)
worst = int(np.argmin(lateral))
assert lateral[worst] < 0 and lateral[0] > 0
wavelength = 2*np.pi/q_grid[worst]
t_lateral = brentq(lambda t: lateral_curvature(t).min(), 1.0, t_film)

# Uniform switching barrier at the field where both phases have equal energy


def three_states(E):
    return (brentq(lambda P: field(P)-E, 0, P_s),
            brentq(lambda P: field(P)-E, P_s, P_c*(1-1e-12)),
            brentq(lambda P: field(P)-E, P_c*(1+1e-12), 60))


def enthalpy(P, E):
    return float(relaxed_energy(P)) - E*P


def phase_difference(E):
    low, _, high = three_states(E)
    return enthalpy(high, E) - enthalpy(low, E)


E_equal = brentq(phase_difference, E_B+1e-4, E_F-1e-4)
P1, P2, P3 = three_states(E_equal)
barrier = enthalpy(P2, E_equal) - enthalpy(P1, E_equal)
kT = const.k*temperature
barrier_cube = barrier*1e-21*t_film**3
thermal_edge = (kT/(barrier*1e-21))**(1/3)
assert barrier > 0

# Tunnelling from a cold metal electrode into the dielectric through a
# triangular barrier without image force. Transmission is taken to depend on
# the normal energy alone; with conserved transverse momentum and an isotropic
# barrier mass the current would be about five times lower.
phi, mass_ratio, breakdown = 2.0, 0.2, 5.0   # rough: eV, m/m_e, MV/cm
F = E_diel*1e8


def tunnel_exponent(height):
    return (4*np.sqrt(2*mass_ratio*const.m_e)*(height*const.e)**1.5
            / (3*const.hbar*const.e*F))


length = phi/F
momentum = np.sqrt(2*mass_ratio*const.m_e*phi*const.e)/const.hbar
wkb = 2*momentum*length*quad(lambda u: np.sqrt(1-u), 0, 1)[0]
assert abs(wkb/tunnel_exponent(phi) - 1) < 1e-6
assert length*1e9 < t_diel
supply = quad(lambda w: w*np.exp(-tunnel_exponent(phi+w)), 0, 3,
              epsabs=0, epsrel=1e-8)[0]
J = const.e**3*const.m_e*supply/(2*np.pi**2*const.hbar**3)*1e-4  # A/cm2
leak_time = 0.1*D_ex*1e-6/J


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("a", a, "MV cm/uC")
show("b", b, "MV cm^5/uC^3")
show("alpha", alpha, "MV cm/uC")
show("beta", beta, "MV cm^5/uC^3")
show("g", g, "MV cm^5/uC^3")
show("vacuum permittivity", eps0, "uC/(MV cm)")
show("reduced linear coefficient", a_red, "MV cm/uC")
show("reduced cubic coefficient", b_red, "MV cm^5/uC^3")
show("window start Ps", P_s, "uC/cm2")
show("window end Pc", P_c, "uC/cm2")
show("slope just below Pc", slope_below, "MV cm/uC")
show("slope just above Pc", slope_above, "MV cm/uC")
show("slope jump at Pc", slope_jump, "MV cm/uC")
show("1/eps0", 1/eps0, "MV cm/uC")
show("largest error of reduced field and slope", law_error, "", 2)
print(f"random models with / without window: {n_yes} / {n_no}")
print(f"models with window and a > 0: {n_yes_stable_polar}")
print(f"antipolar ground state yes / no: {n_ground} / {n_not_ground}")
print(f"upward field, formula / sweep: {E_F:.3f} / {E_up:.3f} MV/cm")
print(f"downward field, formula / sweep: {E_B:.3f} / {E_down:.3f} MV/cm")
show("zero-field relative permittivity", epsr_zero)
show("example P", P_ex, "uC/cm2")
show("example A", A_ex, "uC/cm2")
show("example film field", E_ex, "MV/cm")
show("example slope, A relaxed", s_ex, "MV cm/uC")
show("example slope, A frozen", frozen_slope, "MV cm/uC")
show("slope removed by relaxation of A", relaxation_part, "MV cm/uC")
show("example differential relative permittivity", epsr_ex)
show("film thickness", t_film, "nm")
show("dielectric thickness", t_diel, "nm")
show("dielectric relative permittivity", epsr_diel)
show("least dielectric thickness, example state", td_ex, "nm")
show("least dielectric thickness, whole window", td_all, "nm")
show("example charge D", D_ex, "uC/cm2")
show("stack voltage", V_ex*0.1, "V")
show("stack capacitance", C_stack, "uF/cm2")
show("dielectric capacitance alone", C_diel, "uF/cm2")
show("capacitance gain", gain)
show("dielectric field at Ps", (P_s+eps0*E_F)/eps_diel, "MV/cm", 3)
show("dielectric field in example", E_diel, "MV/cm", 3)
show("dielectric field at Pc", (P_c+eps0*E_B)/eps_diel, "MV/cm", 3)
show("rough breakdown field", breakdown, "MV/cm", 2)
print(f"rough tunnel barrier and mass: {phi:.1f} eV, {mass_ratio:.1f} m_e")
show("tunnelling current density", J, "A/cm2", 2)
show("time to leak a tenth of D at this current", leak_time*1e6, "us", 2)
show("equal-energy field", E_equal, "MV/cm")
show("uniform barrier density", barrier, "1e6 J/m3", 3)
show("barrier of a cube of film thickness", barrier_cube/const.e, "eV", 3)
show("same barrier over kT at 300 K", barrier_cube/kT, "", 3)
show("cube edge with barrier kT", thermal_edge, "nm", 2)
show("rough gradient coefficient", kappa, "MV cm nm2/uC", 2)
show("lowest lateral curvature, uniform through film", lateral[worst], "MV cm/uC", 2)
show("wavelength of that modulation", wavelength, "nm", 3)
show("film thickness where this instability ends", t_lateral, "nm", 2)
print("every check passed")
```

It prints:

```
a: 0.03 MV cm/uC
b: 0.0004 MV cm^5/uC^3
alpha: -0.2 MV cm/uC
beta: 0.0009 MV cm^5/uC^3
g: 0.0014 MV cm^5/uC^3
vacuum permittivity: 0.08854 uC/(MV cm)
reduced linear coefficient: 0.3411 MV cm/uC
reduced cubic coefficient: -0.001778 MV cm^5/uC^3
window start Ps: 7.997 uC/cm2
window end Pc: 11.95 uC/cm2
slope just below Pc: -0.4208 MV cm/uC
slope just above Pc: 0.2014 MV cm/uC
slope jump at Pc: 0.6222 MV cm/uC
1/eps0: 11.29 MV cm/uC
largest error of reduced field and slope: 2e-06
random models with / without window: 360 / 326
models with window and a > 0: 166
antipolar ground state yes / no: 642 / 77
upward field, formula / sweep: 1.819 / 1.820 MV/cm
downward field, formula / sweep: 1.042 / 1.030 MV/cm
zero-field relative permittivity: 34.11
example P: 10 uC/cm2
example A: 8.165 uC/cm2
example film field: 1.633 MV/cm
example slope, A relaxed: -0.1922 MV cm/uC
example slope, A frozen: 0.2433 MV cm/uC
slope removed by relaxation of A: 0.4356 MV cm/uC
example differential relative permittivity: -57.76
film thickness: 10 nm
dielectric thickness: 11 nm
dielectric relative permittivity: 25
least dielectric thickness, example state: 4.329 nm
least dielectric thickness, whole window: 9.675 nm
example charge D: 10.14 uC/cm2
stack voltage: 6.675 V
stack capacitance: 3.318 uF/cm2
dielectric capacitance alone: 2.012 uF/cm2
capacitance gain: 1.649
dielectric field at Ps: 3.69 MV/cm
dielectric field in example: 4.58 MV/cm
dielectric field at Pc: 5.44 MV/cm
rough breakdown field: 5 MV/cm
rough tunnel barrier and mass: 2.0 eV, 0.2 m_e
tunnelling current density: 0.5 A/cm2
time to leak a tenth of D at this current: 2 us
equal-energy field: 1.546 MV/cm
uniform barrier density: 0.923 1e6 J/m3
barrier of a cube of film thickness: 5.76 eV
same barrier over kT at 300 K: 223
cube edge with barrier kT: 1.6 nm
rough gradient coefficient: 0.05 MV cm nm2/uC
lowest lateral curvature, uniform through film: -0.067 MV cm/uC
wavelength of that modulation: 14.1 nm
film thickness where this instability ends: 5.2 nm
every check passed
```
